# Freeing the Axial Period of a Faceted Core-Shell Nanowire: test program

```python
# Generalised plane strain of a coherent core-shell wire with free sides and ends.
# Result under test: minimising the elastic energy over the displacement
# (ux,uy,uz)(x,y) and ONE common axial strain e gives zero axial force and, as the
# mesh is refined, zero traction on the outer facets; e = -N0/S, where N0 is the
# axial force at e=0 and S the axial stiffness of the relaxed section.
# Axes: x=[1-10], y=[11-2], z=[111]. Voigt order xx,yy,zz,yz,xz,xy.
# Units: nm, GPa, nN (= GPa nm^2). Strains are measured from the core lattice.
import numpy as np
from scipy.constants import e as charge, epsilon_0
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

AXIAL = np.array([0., 0., 1., 0., 0., 0.])
DILATION = np.array([1., 1., 1., 0., 0., 0.])
CORNERS = np.array([[0., 0.], [1., 0.], [0., 1.]])
GAUSS = np.array([[1/6, 1/6], [2/3, 1/6], [1/6, 2/3]])


def cubic_stiffness(c11, c12, c44):
    """6x6 stiffness of a cubic crystal in the wire axes."""
    d = np.eye(3)
    t = c12*np.einsum('ij,kl->ijkl', d, d)
    t += c44*(np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    t += (c11-c12-2*c44)*np.einsum('im,jm,km,lm->ijkl', d, d, d, d)
    r = np.array([np.array([1, -1, 0])/np.sqrt(2),
                  np.array([1, 1, -2])/np.sqrt(6),
                  np.array([1, 1, 1])/np.sqrt(3)])
    t = np.einsum('ia,jb,kc,ld,abcd->ijkl', r, r, r, r, t, optimize=True)
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    return np.array([[t[p+q] for q in pairs] for p in pairs])


def hex_norm(p):
    p = np.asarray(p)
    return np.maximum(np.maximum(abs(p[..., 0]), abs(p[..., 1])),
                      abs(p[..., 0]+p[..., 1]))


def make_mesh(rings, radius, circular=False):
    """Six-node triangles; radius is the apothem (hexagon) or radius (circle)."""
    m = 2*rings
    lattice = np.array([(i, j) for i in range(-m, m+1)
                        for j in range(-m, m+1) if abs(i+j) <= m])
    index = {tuple(p): k for k, p in enumerate(lattice.tolist())}
    cells, centres = [], []
    for i in range(-rings, rings+1):
        for j in range(-rings, rings+1):
            for tri in (((i, j), (i+1, j), (i, j+1)),
                        ((i+1, j), (i+1, j+1), (i, j+1))):
                if max(max(abs(a), abs(b), abs(a+b)) for a, b in tri) > rings:
                    continue
                p, q, s = tri
                keys = [(2*a, 2*b) for a, b in tri]
                keys += [(u[0]+v[0], u[1]+v[1]) for u, v in ((p, q), (q, s), (s, p))]
                cells.append([index[k] for k in keys])
                centres.append([(p[0]+q[0]+s[0])/3, (p[1]+q[1]+s[1])/3])
    level = hex_norm(lattice)
    basis = np.array([[np.sqrt(3)/2, 0.5], [0., 1.]])
    xy = lattice @ basis*(2*radius/np.sqrt(3))/m
    if circular:
        length = np.hypot(xy[:, 0], xy[:, 1])
        length[length == 0] = 1.0
        xy = xy*(level*radius/m/length)[:, None]
    return dict(xy=xy, cells=np.array(cells), centres=np.array(centres),
                level=level, m=m, origin=index[(0, 0)], top=index[(0, m)])


def strain_matrix(xy, cells, ref):
    """Strain-displacement matrix, Jacobian and position at a reference point."""
    L = np.array([1-ref[0]-ref[1], ref[0], ref[1]])
    dL = np.array([[-1., -1.], [1., 0.], [0., 1.]])
    sides = ((0, 1), (1, 2), (2, 0))
    shape = np.array([v*(2*v-1) for v in L] + [4*L[a]*L[b] for a, b in sides])
    dN = np.array([(4*L[a]-1)*dL[a] for a in range(3)]
                  + [4*(L[a]*dL[b]+L[b]*dL[a]) for a, b in sides])
    X = xy[cells]
    J = np.einsum('eia,ib->eab', X, dN)
    G = np.einsum('ib,eba->eia', dN, np.linalg.inv(J))
    B = np.zeros((len(cells), 6, 18))
    B[:, 0, 0::3] = G[:, :, 0]
    B[:, 1, 1::3] = G[:, :, 1]
    B[:, 3, 2::3] = G[:, :, 1]
    B[:, 4, 2::3] = G[:, :, 0]
    B[:, 5, 0::3] = G[:, :, 1]
    B[:, 5, 1::3] = G[:, :, 0]
    return B, np.linalg.det(J), np.einsum('i,eia->ea', shape, X)


class Wire:
    def __init__(self, mesh, core_rings, c_core, c_shell, misfit, shift=(0, 0)):
        self.mesh = mesh
        cells = mesh['cells']
        self.core = hex_norm(mesh['centres']-np.array(shift)) < core_rings
        self.C = np.where(self.core[:, None, None], c_core, c_shell)
        self.free_strain = misfit*(~self.core)[:, None]*DILATION
        self.dofs = (3*cells[:, :, None]+np.arange(3)).reshape(len(cells), 18)
        self.points = []
        ke = np.zeros((len(cells), 18, 18))
        fe = np.zeros((len(cells), 18))
        fa = np.zeros((len(cells), 18))
        for ref in GAUSS:
            B, det, pos = strain_matrix(mesh['xy'], cells, ref)
            w = det/6
            assert w.min() > 0
            self.points.append((B, w, pos))
            CB = self.C @ B
            ke += w[:, None, None]*(B.transpose(0, 2, 1) @ CB)
            fe += w[:, None]*np.einsum('eij,ei->ej', CB, self.free_strain)
            fa -= w[:, None]*np.einsum('eij,i->ej', CB, AXIAL)
        self.size = 3*len(mesh['xy'])
        rows = np.repeat(self.dofs, 18, axis=1).ravel()
        cols = np.tile(self.dofs, (1, 18)).ravel()
        K = coo_matrix((ke.ravel(), (rows, cols)), shape=(self.size,)*2).tocsc()
        self.f_free = np.bincount(self.dofs.ravel(), fe.ravel(), self.size)
        self.f_axial = np.bincount(self.dofs.ravel(), fa.ravel(), self.size)
        # remove three translations and the rotation about the wire axis
        fixed = [3*mesh['origin']+a for a in range(3)] + [3*mesh['top']]
        self.active = np.setdiff1d(np.arange(self.size), fixed)
        self.lu = splu(K[self.active][:, self.active].tocsc(),
                       permc_spec='MMD_AT_PLUS_A', diag_pivot_thresh=0.0,
                       options=dict(SymmetricMode=True))
        u0, ua = self.solve(self.f_free), self.solve(self.f_axial)
        self.N0 = self.integrals(u0, 0.0)['N']
        # unit axial strain without misfit: difference of two loaded states
        self.S = self.integrals(u0+ua, 1.0)['N']-self.N0
        self.e = -self.N0/self.S
        self.u = u0+self.e*ua

    def solve(self, load):
        u = np.zeros(self.size)
        u[self.active] = self.lu.solve(load[self.active])
        return u

    def relaxed(self, e):
        return self.solve(self.f_free+e*self.f_axial)

    def fields(self, u, e):
        for B, w, pos in self.points:
            total = np.einsum('eij,ej->ei', B, u[self.dofs]) + e*AXIAL
            elastic = total-self.free_strain
            yield elastic, np.einsum('eij,ej->ei', self.C, elastic), w, pos

    def integrals(self, u, e):
        r = dict.fromkeys(('N', 'Mx', 'My', 'T', 'Qx', 'Qy', 'energy',
                           'area', 'core_area', 'Iyy'), 0.0)
        r['core_stress'], r['shell_stress'] = np.zeros(6), np.zeros(6)
        r['core_strain'], r['shear_peak'] = np.zeros(6), 0.0
        for el, s, w, p in self.fields(u, e):
            r['N'] += w @ s[:, 2]
            r['Mx'] += w @ (p[:, 1]*s[:, 2])
            r['My'] += w @ (p[:, 0]*s[:, 2])
            r['T'] += w @ (p[:, 0]*s[:, 3]-p[:, 1]*s[:, 4])
            r['Qx'] += w @ s[:, 4]
            r['Qy'] += w @ s[:, 3]
            r['energy'] += 0.5*w @ np.sum(el*s, axis=1)
            r['area'] += w.sum()
            r['core_area'] += w[self.core].sum()
            r['Iyy'] += w @ p[:, 1]**2
            r['core_stress'] += w[self.core] @ s[self.core]
            r['shell_stress'] += w[~self.core] @ s[~self.core]
            r['core_strain'] += w[self.core] @ el[self.core]
            shear = np.hypot((s[:, 0]-s[:, 1])/2, s[:, 5])
            r['shear_peak'] = max(r['shear_peak'], shear[self.core].max())
        r['core_stress'] /= r['core_area']
        r['core_strain'] /= r['core_area']
        r['shell_stress'] /= r['area']-r['core_area']
        return r

    def facet_traction(self, apothem):
        """rms traction (whole facets, middle halves) and rms axial facet stress."""
        mesh, cells = self.mesh, self.mesh['cells']
        t2, z2, weight, where = [], [], [], []
        nodes, gw = np.polynomial.legendre.leggauss(3)
        for k, (a, b) in enumerate(((0, 1), (1, 2), (2, 0))):
            on = np.all(mesh['level'][cells[:, [a, b, 3+k]]] == mesh['m'], axis=1)
            d = mesh['xy'][cells[on, b]]-mesh['xy'][cells[on, a]]
            length = np.hypot(d[:, 0], d[:, 1])
            nx, ny = d[:, 1]/length, -d[:, 0]/length
            for x, w in zip((nodes+1)/2, gw/2):
                ref = (1-x)*CORNERS[a]+x*CORNERS[b]
                B, _, pos = strain_matrix(mesh['xy'], cells[on], ref)
                el = np.einsum('eij,ej->ei', B, self.u[self.dofs[on]])
                el += self.e*AXIAL-self.free_strain[on]
                s = np.einsum('eij,ej->ei', self.C[on], el)
                t2.append((s[:, 0]*nx+s[:, 5]*ny)**2 + (s[:, 5]*nx+s[:, 1]*ny)**2
                          + (s[:, 4]*nx+s[:, 3]*ny)**2)
                z2.append(s[:, 2]**2)
                weight.append(w*length)
                where.append(np.hypot(pos[:, 0], pos[:, 1]))
        t2, z2, weight, where = map(np.concatenate, (t2, z2, weight, where))
        assert abs(weight.sum()/(12*apothem/np.sqrt(3))-1) < 1e-10
        mid = where < apothem*np.sqrt(1+1/12)
        return (np.sqrt(t2 @ weight/weight.sum()),
                np.sqrt(t2[mid] @ weight[mid]/weight[mid].sum()),
                np.sqrt(z2 @ weight/weight.sum()))


def circular_wire(c, s, m, q):
    """Closed solution; q = core radius / wire radius; returns e, core sxx, szz."""
    t = s[0, 0]+s[0, 1]+s[0, 2]
    plus, minus = s[0, 0]+s[0, 1], s[0, 0]-s[0, 1]
    M = np.array([[q, -q, -1/q, 0],
                  [c[0, 0]+c[0, 1], -plus, minus/q**2, c[0, 2]-s[0, 2]],
                  [0, plus, -minus, s[0, 2]],
                  [2*q*q*c[0, 2], 2*(1-q*q)*s[0, 2], 0,
                   q*q*c[2, 2]+(1-q*q)*s[2, 2]]])
    rhs = np.array([0, -t*m, t*m, (1-q*q)*(2*s[0, 2]+s[2, 2])*m])
    A, _, _, e = np.linalg.solve(M, rhs)
    return (e, (c[0, 0]+c[0, 1])*A+c[0, 2]*e, 2*c[0, 2]*A+c[2, 2]*e)


# ---- rough typical material data: GaAs core, In(x)Ga(1-x)As shell ----
x_in = 0.20
gaas, inas = np.array([119., 54., 60.]), np.array([83., 45., 40.])
a_gaas, a_inas = 0.565, 0.606
alloy = (1-x_in)*gaas+x_in*inas
misfit = x_in*(a_inas-a_gaas)/a_gaas
core_apothem, apothem = 10.0, 25.0
Cc, Cs = cubic_stiffness(*gaas), cubic_stiffness(*alloy)
Ec, Es = 1/np.linalg.inv(Cc)[2, 2], 1/np.linalg.inv(Cs)[2, 2]

# ---- cubic [111] Young modulus from cubic compliances ----
c11, c12, c44 = gaas
s11 = (c11+c12)/((c11-c12)*(c11+2*c12))
s12 = -c12/((c11-c12)*(c11+2*c12))
E111 = 1/(s11-2*(s11-s12-0.5/c44)/3)
assert abs(Ec/E111-1) < 1e-12

# ---- equal moduli: exact axial strain and stiffness on the hexagon ----
mesh10, mesh20 = make_mesh(10, apothem), make_mesh(20, apothem)
same = Wire(mesh10, 4, Cc, Cc, misfit)
rs = same.integrals(same.u, same.e)
exact_same = misfit*(1-(core_apothem/apothem)**2)
assert abs(same.e/exact_same-1) < 1e-9
assert abs(same.S/(E111*2*np.sqrt(3)*apothem**2)-1) < 1e-9

# ---- unequal isotropic moduli: circular wire against closed solution ----
def isotropic(E, nu):
    mu, lam = E/(2*(1+nu)), E*nu/((1+nu)*(1-2*nu))
    return cubic_stiffness(lam+2*mu, lam, mu)

Ci, Co = isotropic(200., 0.20), isotropic(80., 0.35)
disk = Wire(make_mesh(20, apothem, True), 8, Ci, Co, misfit)
rd = disk.integrals(disk.u, disk.e)
ref_disk = circular_wire(Ci, Co, misfit, 0.4)
assert abs(disk.e/ref_disk[0]-1) < 1e-4
assert abs(rd['core_stress'][0]/ref_disk[1]-1) < 1e-3
assert abs(rd['core_stress'][2]/ref_disk[2]-1) < 1e-3
assert np.ptp(disk.u[2::3]) < 1e-10      # isotropic wire does not warp

# ---- the example on three meshes ----
results = []
for rings in (10, 20, 40):
    mesh = {10: mesh10, 20: mesh20}.get(rings) or make_mesh(rings, apothem)
    wire = Wire(mesh, 2*rings//5, Cc, Cs, misfit)
    res = wire.integrals(wire.u, wire.e)
    results.append((rings, wire.e, *wire.facet_traction(apothem),
                    res['shear_peak']))
    if rings == 10:
        # direct search for the energy minimum, re-solving the section each time
        energy = lambda e: wire.integrals(wire.relaxed(e), e)['energy']
        found = minimize_scalar(energy, bracket=(0, misfit), tol=1e-9).x
        assert abs(found/wire.e-1) < 1e-5
        step = 1e-3
        slope = (energy(step)-energy(-step))/(2*step)
        assert abs(slope/wire.N0-1) < 1e-7
e = wire.e
at_zero = wire.integrals(wire.relaxed(0.0), 0.0)
saved = at_zero['energy']-res['energy']
assert abs(saved/(wire.N0**2/(2*wire.S))-1) < 1e-7
force_scale = Es*misfit*res['area']
force_error = max(abs(res[k]) for k in ('N', 'Qx', 'Qy'))/force_scale
moment_error = max(abs(res[k]) for k in ('Mx', 'My', 'T'))/(force_scale*apothem)
assert force_error < 1e-8 and moment_error < 1e-8
for coarse, fine in zip(results, results[1:]):
    assert coarse[2]/fine[2] > 1.5       # whole facets
    assert coarse[3]/fine[3] > 1.5       # middle halves
    assert abs(fine[1]/coarse[1]-1) < 1e-4
assert results[-1][2]/results[-1][4] < 0.03
rise1 = results[1][5]-results[0][5]
rise2 = results[2][5]-results[1][5]
assert rise1 > 0 and rise2 > 0 and 0.5 < rise2/rise1 < 2   # nearly logarithmic
warp = np.ptp(wire.u[2::3])
assert warp > 1e-5

# ---- displaced core: one axial strain no longer frees the ends ----
offset = 2*apothem/np.sqrt(3)/20
off_same = Wire(mesh20, 8, Cc, Cc, misfit, (0, 1))
ro = off_same.integrals(off_same.u, off_same.e)
moment_law = E111*misfit*ro['core_area']*offset
assert abs(ro['Mx']/moment_law-1) < 1e-7
off = Wire(mesh20, 8, Cc, Cs, misfit, (0, 1))
rof = off.integrals(off.u, off.e)
curvature = abs(rof['Mx'])/(Es*rof['Iyy'])

# ---- estimates of neglected effects (rough typical inputs) ----
mixture = Es*(1-0.16)*misfit/(Ec*0.16+Es*(1-0.16))
circle_e = circular_wire(Cc, Cs, misfit, core_apothem/apothem)[0]
surface_stress = 1.0                     # N/m = GPa nm
surface_strain = surface_stress*12*apothem/np.sqrt(3)/wire.S
third_order = 600.0                      # GPa, size of C111
anharmonic = 0.5*third_order*e/gaas[0]
delta_alpha, delta_T = x_in*1.2e-6, 450.0
thermal = delta_alpha*delta_T
e14, permittivity = 0.16, 12.9
piezo = e14**2/(permittivity*epsilon_0*gaas[2]*1e9)
to_eV = 1e-18/charge                     # nN nm -> eV
mu = (c11-c12+3*c44)/5
bulk = (c11+2*c12)/3
nu = (3*bulk-2*mu)/(2*(3*bulk+mu))
burgers, burgers_axial = a_gaas/np.sqrt(2), a_gaas/np.sqrt(3)
loop_radius = np.sqrt(res['core_area']/np.pi)
loop_cost = mu*burgers**2*loop_radius/(2*(1-nu))*(np.log(8*loop_radius/burgers)-1)
loop_gain = burgers_axial*res['core_stress'][2]*res['core_area']

print(f"In fraction of shell: {x_in:.2f}; lattice GaAs, InAs: {a_gaas}, {a_inas} nm")
print("GaAs C11, C12, C44:", *gaas, "GPa")
print("InAs C11, C12, C44:", *inas, "GPa")
print("shell C11, C12, C44:", *np.round(alloy, 2), "GPa")
print(f"core, wire width across flats: {2*core_apothem:.0f}, {2*apothem:.0f} nm")
print(f"core, total area: {res['core_area']:.2f}, {res['area']:.2f} nm^2")
print(f"misfit strain m: {100*misfit:.4f} %")
print(f"E[111] core, shell: {Ec:.3f}, {Es:.3f} GPa")
print(f"equal moduli e, numerical / exact: {100*same.e:.6f} / {100*exact_same:.6f} %")
print(f"isotropic disk e, numerical / closed: {100*disk.e:.6f} / {100*ref_disk[0]:.6f} %")
print(f"disk core sxx, num. / closed: {rd['core_stress'][0]:.5f} / {ref_disk[1]:.5f} GPa")
print(f"disk core szz, num. / closed: {rd['core_stress'][2]:.5f} / {ref_disk[2]:.5f} GPa")
print(f"axial force at e=0, N0: {wire.N0:.3f} nN")
print(f"axial stiffness S: {wire.S:.2f} nN")
print(f"common axial strain e: {100*e:.5f} %; shell elastic: {100*(e-misfit):.5f} %")
print(f"e by direct energy search (10 rings): {100*found:.5f} %")
print(f"e by rule of mixtures: {100*mixture:.5f} %")
print(f"e by circular estimate: {100*circle_e:.5f} %")
print(f"energy at e=0, at optimum: {at_zero['energy']*to_eV:.3f}, {res['energy']*to_eV:.3f} eV/nm")
print(f"energy saved: {saved*to_eV:.3f} eV/nm")
print("core mean stress xx, yy, zz:", *np.round(res['core_stress'][:3], 4), "GPa")
print("shell mean stress xx, yy, zz:", *np.round(res['shell_stress'][:3], 4), "GPa")
print("core mean strain xx, yy, zz:", *np.round(100*res['core_strain'][:3], 4), "%")
print(f"core volume strain: {100*res['core_strain'][:3].sum():.4f} %")
print(f"axial warping, peak to peak: {1000*warp:.3f} pm")
print(f"largest net force / (Es m A): {force_error:.1e} (dimensionless)")
print(f"largest moment or torque / (Es m A apothem): {moment_error:.1e} (dimensionless)")
for r in results:
    print(f"rings {r[0]}: e {100*r[1]:.6f} %, core peak in-plane shear {r[5]:.4f} GPa")
    print(f"  rms traction, whole / mid facet: {1000*r[2]:.4f} / {1000*r[3]:.4f} MPa")
print(f"rms axial stress on facets: {1000*results[-1][4]:.3f} MPa")
print(f"core offset: {offset:.4f} nm; moment before bending: {rof['Mx']:.3f} nN nm")
print(f"equal-moduli moment, num. / law: {ro['Mx']:.4f} / {moment_law:.4f} nN nm")
print(f"offset bend radius: {1e-3/curvature:.2f} um; facet strain {100*curvature*apothem:.4f} %")
print(f"surface stress {surface_stress:.1f} N/m: axial strain size {100*surface_strain:.4f} %")
print(f"surface strain / e: {100*surface_strain/e:.2f} %")
print(f"anharmonic stress correction (|C111| {third_order:.0f} GPa): {100*anharmonic:.2f} %")
print(f"thermal misfit ({delta_alpha:.2e} /K, {delta_T:.0f} K): {100*thermal:.4f} %")
print(f"piezo stiffening (e14 {e14} C/m^2, eps_r {permittivity}): {100*piezo:.3f} %")
print(f"loop: Burgers length, axial part: {burgers:.4f}, {burgers_axial:.4f} nm")
print(f"loop radius {loop_radius:.3f} nm; shear modulus {mu:.2f} GPa; Poisson {nu:.4f}")
print(f"dislocation loop cost, elastic gain: {loop_cost*to_eV:.1f}, {loop_gain*to_eV:.1f} eV")
print("checks complete")
```

It prints:

```
In fraction of shell: 0.20; lattice GaAs, InAs: 0.565, 0.606 nm
GaAs C11, C12, C44: 119.0 54.0 60.0 GPa
InAs C11, C12, C44: 83.0 45.0 40.0 GPa
shell C11, C12, C44: 111.8 52.2 56.0 GPa
core, wire width across flats: 20, 50 nm
core, total area: 346.41, 2165.06 nm^2
misfit strain m: 1.4513 %
E[111] core, shell: 142.369, 133.437 GPa
equal moduli e, numerical / exact: 1.219115 / 1.219115 %
isotropic disk e, numerical / closed: 1.018614 / 1.018613 %
disk core sxx, num. / closed: 0.73276 / 0.73275 GPa
disk core szz, num. / closed: 2.33033 / 2.33033 GPa
axial force at e=0, N0: -3525.047 nN
axial stiffness S: 291995.03 nN
common axial strain e: 1.20723 %; shell elastic: -0.24410 %
e by direct energy search (10 rings): 1.20723 %
e by rule of mixtures: 1.20620 %
e by circular estimate: 1.20728 %
energy at e=0, at optimum: 192.212, 59.407 eV/nm
energy saved: 132.805 eV/nm
core mean stress xx, yy, zz: 0.8714 0.8714 2.0436 GPa
shell mean stress xx, yy, zz: -0.166 -0.166 -0.3893 GPa
core mean strain xx, yy, zz: 0.2304 0.2304 1.2072 %
core volume strain: 1.6680 %
axial warping, peak to peak: 55.394 pm
largest net force / (Es m A): 2.0e-15 (dimensionless)
largest moment or torque / (Es m A apothem): 1.5e-15 (dimensionless)
rings 10: e 1.207230 %, core peak in-plane shear 0.4993 GPa
  rms traction, whole / mid facet: 5.2220 / 5.0799 MPa
rings 20: e 1.207229 %, core peak in-plane shear 0.6889 GPa
  rms traction, whole / mid facet: 1.6335 / 1.3547 MPa
rings 40: e 1.207229 %, core peak in-plane shear 0.8845 GPa
  rms traction, whole / mid facet: 0.5898 / 0.3502 MPa
rms axial stress on facets: 380.999 MPa
core offset: 1.4434 nm; moment before bending: 1018.034 nN nm
equal-moduli moment, num. / law: 1033.1226 / 1033.1226 nN nm
offset bend radius: 49.27 um; facet strain 0.0507 %
surface stress 1.0 N/m: axial strain size 0.0593 %
surface strain / e: 4.91 %
anharmonic stress correction (|C111| 600 GPa): 3.04 %
thermal misfit (2.40e-07 /K, 450 K): 0.0108 %
piezo stiffening (e14 0.16 C/m^2, eps_r 12.9): 0.374 %
loop: Burgers length, axial part: 0.3995, 0.3262 nm
loop radius 10.501 nm; shear modulus 49.00 GPa; Poisson 0.2337
dislocation loop cost, elastic gain: 1454.4, 1441.3 eV
checks complete
```
